# Stark components of Lyman alpha and Balmer alpha from parabolic matrix elements: a numerical check

```python
# Linear Stark effect of hydrogen (no spin, no relativity), H = H0 + e F z.
# Result under test: in parabolic states |n1 n2 m>, n = n1+n2+|m|+1, the line n->n'
# splits at h*dnu = N*(3/2) e a F, N = n(n1-n2) - n'(n1'-n2'), with strengths
# S_pi = sum |<z>|^2 (dm=0), S_sigma = sum |<x>|^2 (dm=+-1) for equal upper populations.
# psi = sqrt2/n^2 f(n1,m,xi/n) f(n2,m,eta/n) exp(i m phi)/sqrt(2 pi), xi=r+z, eta=r-z,
# f(p,m,rho) = sqrt(p!/(p+|m|)!) rho^(|m|/2) exp(-rho/2) L_p^|m|(rho).
# I_w = int xi^w f(p,m,xi/n) f(p',m',xi/n') dxi ;
# <z> = [I2(n1)I0(n2)-I0(n1)I2(n2)]/(4 n^2 n'^2),
# <x> = [I3/2(n1)I1/2(n2)+I1/2(n1)I3/2(n2)]/(4 n^2 n'^2), <y> = i(m-m')<x>.
# a = reduced-mass Bohr radius; internal units: length a, energy hbar^2/(mu a^2).
import math
from fractions import Fraction
from functools import lru_cache
import numpy as np, sympy as sp, mpmath as mp
from sympy.physics.hydrogen import R_nl
from scipy import constants as C
from scipy.special import eval_genlaguerre, roots_legendre, lpmv, gammaln
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

Q, fact = sp.Rational, math.factorial
LINES = {"Lya": (2, 1), "Ha": (3, 2)}
def shell(n):
    return [(n1, n-1-abs(m)-n1, m) for m in range(-(n-1), n) for n1 in range(n-abs(m))]
def nq(s): return s[0]+s[1]+abs(s[2])+1
def Nshift(u, l): return nq(u)*(u[0]-u[1]) - nq(l)*(l[0]-l[1])
def f(p, m, x):
    m = abs(m)
    return math.sqrt(fact(p)/fact(p+m))*x**(m/2)*np.exp(-x/2)*eval_genlaguerre(p, m, x)

xi = sp.symbols("xi", positive=True)
@lru_cache(None)
def I_exact(n, p, m, n_, p_, m_, w):
    pref = sp.sqrt(Q(fact(p)*fact(p_), fact(p+m)*fact(p_+m_)*n**m*n_**m_))
    poly = sp.Poly(sp.expand(sp.assoc_laguerre(p, m, xi/n)*sp.assoc_laguerre(p_, m_, xi/n_)), xi)
    base, s = Q(m+m_, 2)+w, (Q(1, n)+Q(1, n_))/2
    assert base.is_Integer
    return pref*sum(c*sp.factorial(j+base)/s**(j+base+1) for (j,), c in poly.terms())

def dipole(u, l):
    n, n_, m, m_ = nq(u), nq(l), abs(u[2]), abs(l[2])
    I = lambda i, w: I_exact(n, u[i], m, n_, l[i], m_, w)
    if u[2] == l[2]:
        return "pi", sp.expand((I(0, Q(2))*I(1, Q(0))-I(0, Q(0))*I(1, Q(2)))/(4*n*n*n_*n_))
    if abs(u[2]-l[2]) == 1:
        a_, b_ = Q(1, 2), Q(3, 2)
        return "sigma", sp.expand((I(0, b_)*I(1, a_)+I(0, a_)*I(1, b_))/(4*n*n*n_*n_))
    return None, sp.Integer(0)

# Laguerre moment formulas against explicit term-by-term sums
for m in range(4):
    for p in range(4):
        for p_ in range(4):
            assert I_exact(1, p, m, 1, p_, m, Q(0)) == (1 if p == p_ else 0)
        assert I_exact(1, p, m, 1, p, m, Q(1)) == 2*p+m+1
        assert I_exact(1, p, m, 1, p, m, Q(2)) == 6*p*p+6*p*m+m*m+6*p+3*m+2

# parabolic functions solve H0 psi = -psi/(2 n^2), Laplacian in cylindrical coordinates
rho, zz = sp.symbols("rho zz", positive=True)
rr = sp.sqrt(rho**2+zz**2)
for n in (1, 2, 3):
    for (n1, n2, m) in shell(n):
        if m < 0: continue
        g = rho**m*sp.assoc_laguerre(n1, m, (rr+zz)/n)*sp.assoc_laguerre(n2, m, (rr-zz)/n)*sp.exp(-rr/n)
        res = -(sp.diff(g, rho, 2)+sp.diff(g, rho)/rho-m*m*g/rho**2+sp.diff(g, zz, 2))/2-g/rr+g/(2*n*n)
        fr = sp.lambdify((rho, zz), res, "numpy")
        for pt in ((0.7, 1.3), (2.1, -0.4), (3.3, -4.0)):
            assert abs(fr(*pt)) < 1e-12

# three-dimensional quadrature on a spherical grid
x0, w0 = roots_legendre(150); rg, wrg = 85*(x0+1), 85*w0
tg, wtg = roots_legendre(12); pg = 2*np.pi*np.arange(12)/12
R3, T3, P3 = [A.ravel() for A in np.meshgrid(rg, tg, pg, indexing="ij")]
W3 = (np.einsum("i,j,k->ijk", wrg*rg**2, wtg, np.full(12, 2*np.pi/12))).ravel()
states = [s for n in (1, 2, 3, 4) for s in shell(n)]
idx = {s: i for i, s in enumerate(states)}
Psi = np.array([math.sqrt(2)/nq(s)**2*f(s[0], s[2], R3*(1+T3)/nq(s))*f(s[1], s[2], R3*(1-T3)/nq(s))
                * np.exp(1j*s[2]*P3)/math.sqrt(2*np.pi) for s in states])
elem = lambda op: (Psi.conj()*(W3*op)) @ Psi.T
sinT = np.sqrt(1-T3**2)
Mvec = np.array([elem(R3*sinT*np.cos(P3)), elem(R3*sinT*np.sin(P3)), elem(R3*T3)])
assert np.abs(elem(1.0)-np.eye(len(states))).max() < 1e-10
for u in states:
    for l in shell(nq(u)):
        want = 1.5*nq(u)*(u[0]-u[1]) if u == l else 0.0
        assert abs(Mvec[2, idx[l], idx[u]]-want) < 1e-9

S, unit = {}, {}
for name, (n, n_) in LINES.items():
    S[name], sq = {}, []
    for u in shell(n):
        for l in shell(n_):
            pol, d = dipole(u, l); dv = float(d)
            want = {"pi": [0, 0, dv], "sigma": [dv, 1j*(u[2]-l[2])*dv, 0], None: [0, 0, 0]}[pol]
            assert np.abs(Mvec[:, idx[l], idx[u]]-np.array(want)).max() < 1e-10
            if pol:
                d2 = sp.expand(d**2); assert d2.is_Rational
                d2 = Fraction(int(d2.p), int(d2.q)); sq.append(d2)
                key = (pol, Nshift(u, l)); S[name][key] = S[name].get(key, 0)+d2
    unit[name] = Fraction(math.gcd(*[q.numerator for q in sq]), math.lcm(*[q.denominator for q in sq]))
    assert all(S[name][(p, N)] == S[name][(p, -N)] for (p, N) in S[name])

# angular pattern from explicit polarization sums
def pols(th, ph):
    return (np.array([np.cos(th)*np.cos(ph), np.cos(th)*np.sin(ph), -np.sin(th)]),
            np.array([-np.sin(ph), np.cos(ph), 0.0]))
for name, (n, n_) in LINES.items():
    for th, ph in ((0.0, 0.3), (0.7, 1.9), (np.pi/2, 0.0)):
        got = {}
        for u in shell(n):
            for l in shell(n_):
                v = Mvec[:, idx[l], idx[u]]
                got[Nshift(u, l)] = got.get(Nshift(u, l), 0)+sum(abs(e @ v)**2 for e in pols(th, ph))
        for N, val in got.items():
            want = float(S[name].get(("pi", N), 0))*np.sin(th)**2 + float(S[name].get(("sigma", N), 0))*(1+np.cos(th)**2)
            assert abs(val-want) < 1e-9

# sum rule against spherical radial integrals
rs = sp.symbols("rs", positive=True)
def radial(n, l, n_, l_, power):
    g = sp.lambdify(rs, R_nl(n, l, rs, 1)*R_nl(n_, l_, rs, 1)*rs**power, "numpy")
    return quad(g, 0, 150, limit=200, epsabs=1e-13, epsrel=1e-12)[0]
R2, total = {}, {}
for name, (n, n_) in LINES.items():
    R2[name] = {(l, l_): radial(n, l, n_, l_, 3)**2 for l in range(n) for l_ in range(n_) if abs(l-l_) == 1}
    total[name] = sum(max(k)*v for k, v in R2[name].items())/3
    sums = [sum(v for (p, N), v in S[name].items() if p == q) for q in ("pi", "sigma")]
    assert sums[0] == sums[1] and abs(float(sums[0])-total[name]) < 1e-9

# full diagonalization of H0 + F z in a spherical Laguerre basis
K, LMAX = 24, 6
x1, w1 = roots_legendre(400); rb, wb = 130*(x1+1), 130*w1
U, H0 = {}, {}
for l in range(LMAX+1):
    al, env, us, ds = 2*l+2, rb**(l+1)*np.exp(-rb/2), [], []
    for k in range(K):
        nrm = np.exp(0.5*(gammaln(k+1)-gammaln(k+al+1)))
        L = eval_genlaguerre(k, al, rb)
        dL = -eval_genlaguerre(k-1, al+1, rb) if k else 0.0
        us.append(nrm*env*L); ds.append(nrm*env*(((l+1)/rb-0.5)*L+dL))
    U[l], D = np.array(us), np.array(ds)
    assert np.abs((U[l]*wb) @ U[l].T-np.eye(K)).max() < 1e-10
    H0[l] = 0.5*(D*wb) @ D.T+(U[l]*(wb*(l*(l+1)/(2*rb**2)-1/rb))) @ U[l].T
ta, wa = roots_legendre(20)
Th = lambda l, m: math.sqrt((2*l+1)/2*fact(l-m)/fact(l+m))*lpmv(m, l, ta)
@lru_cache(None)
def dipmat(m_, m):
    ang = ta if m == m_ else 0.5*np.sqrt(1-ta**2)
    return np.block([[np.sum(wa*ang*Th(l_, m_)*Th(l, m))*((U[l_]*(wb*rb)) @ U[l].T)
                      for l in range(m, LMAX+1)] for l_ in range(m_, LMAX+1)])
NLAB = {0: [1, 2, 2, 3, 3, 3], 1: [2, 3, 3], 2: [3]}
def solve(F):
    out = []
    for m, lab in NLAB.items():
        H = F*dipmat(m, m)
        for i, l in enumerate(range(m, LMAX+1)): H[i*K:(i+1)*K, i*K:(i+1)*K] += H0[l]
        E, V = eigh(H, subset_by_index=[0, len(lab)-1])
        out += [(lab[i], m, E[i], V[:, i]) for i in range(len(lab))]
    return out
def spectrum(F):
    st, res = solve(F), {}
    for name, (n, n_) in LINES.items():
        res[name] = {}
        for (a1, m, E, V) in st:
            for (b1, m_, E_, V_) in st:
                if a1 != n or b1 != n_ or abs(m-m_) > 1: continue
                sh = (E-E_-(0.5/n_**2-0.5/n**2))/(1.5*F)
                s = (1 if m == m_ == 0 else 2)*(V_ @ dipmat(m_, m) @ V)**2/float(unit[name])
                res[name].setdefault(("pi" if m == m_ else "sigma", int(round(sh))), []).append((sh, s))
    return res
assert all(abs(E+0.5/n**2) < 1e-11 for (n, m, E, V) in solve(0.0))
weak = spectrum(2e-7)   # quadratic shift ~1e-4 units; averaging +-N removes the O(F) strength change
for name in LINES:
    assert set(weak[name]) == set(S[name])
    for (p, N), lst in weak[name].items():
        assert all(abs(sh-N) < 1e-3 for sh, s in lst)
        mean = 0.5*sum(s for key in ((p, N), (p, -N)) for sh, s in weak[name][key])
        assert abs(mean/float(S[name][(p, N)]/unit[name])-1) < 1e-3
def asym(F):
    (s1, a1), (s2, a2) = [spectrum(F)["Ha"][("pi", N)][0] for N in (4, -4)]
    return F*(s1+s2), a1-a2
c1, c2 = asym(2e-6), asym(4e-6)
assert abs(c2[0]/c1[0]-4) < 0.02 and abs(c2[1]/c1[1]-2) < 0.02

# SI example
mu = C.m_e*C.m_p/(C.m_e+C.m_p)
a = 4*np.pi*C.epsilon_0*C.hbar**2/(mu*C.e**2)
Eu = C.hbar**2/(mu*a**2); F0 = Eu/(C.e*a); F = 1.0e7
nuS = 1.5*C.e*a*F/C.h/1e9
full = spectrum(F/F0)
print(f"mu = {mu:.6e} kg, a = {a:.6e} m")
print(f"hbar^2/(mu a^2) = {Eu:.6e} J, F0 = {F0:.5e} V/m")
print(f"F = {F:.1e} V/m, F/F0 = {F/F0:.5e}, (3/2)eaF/h = {nuS:.3f} GHz")
nu0, lam0 = {}, {}
for name, (n, n_) in LINES.items():
    nu0[name] = Eu*(0.5/n_**2-0.5/n**2)/C.h/1e9; lam0[name] = C.c/nu0[name]
    s, un = (Q(1, n)+Q(1, n_))/2, unit[name]
    print(f"{name}: nu0 = {nu0[name]:.6e} GHz, lambda0 = {lam0[name]:.4f} nm, s = {s} /a")
    print(f"{name}: J_j/a^(j+1) =", ", ".join(str(sp.factorial(j)/s**(j+1)) for j in range(2*n)))
    print(f"{name}: U = {sp.factorint(un.numerator)}/{sp.factorint(un.denominator)} = {float(un):.7f} a^2")
    reps = [(u, l) for u in shell(n) for l in shell(n_)
            if u[2] >= 0 and l[2] >= 0 and Nshift(u, l) >= 0 and dipole(u, l)[0]]
    for (m, m_, p, p_) in sorted({(u[2], l[2], u[i], l[i]) for u, l in reps for i in (0, 1)}):
        ws = (Q(0), Q(2)) if m == m_ else (Q(1, 2), Q(3, 2))
        vals = [I_exact(n, p, m, n_, p_, m_, w) for w in ws]
        for w, v in zip(ws, vals):
            num = quad(lambda x: x**float(w)*f(p, m, x/n)*f(p_, m_, x/n_), 0, 200, limit=200, epsabs=1e-12)[0]
            assert abs(num-float(v)) < 1e-8*(1+abs(float(v)))
        print(f" {name} m {m}->{m_}, p {p}->{p_}: " + ", ".join(f"I_{w} = {v} a^({w+1})" for w, v in zip(ws, vals)))
    for u, l in reps:
        pol, d = dipole(u, l); dU = sp.expand(d/sp.sqrt(Q(un.numerator, un.denominator)))
        mult = 1 if u[2] == l[2] == 0 else 2
        print(f" {name} {pol} {u}->{l} N={Nshift(u, l)}: {float(d):+.5f} a = {dU} sqrtU, sq {sp.expand(dU**2)} U, x{mult}")
for name in LINES:
    for (p, N) in sorted(k for k in S[name] if k[1] >= 0):
        keys = [(p, N), (p, -N)] if N else [(p, 0)]
        ft = " ; ".join(f"{sh*nuS:+.1f} GHz S={s:.4g}" for k in keys for sh, s in full[name][k])
        print(f"{name} {p} N=+-{N}: S={S[name][(p, N)]/unit[name]} U, +-{N*nuS:.1f} GHz, "
              f"-+{lam0[name]*N*nuS/nu0[name]:.4f} nm | full: {ft}")
    rt = ", ".join(f"R2(l={k[0]}->{k[1]})={v:.4f}" for k, v in R2[name].items())
    print(f"{name} {rt} a^2; sum = {total[name]:.5f} a^2 = {total[name]/float(unit[name]):.3f} U")
print(f"Ha N=8: dnu/nu0 = {8*nuS/nu0['Ha']:.5f}, omega^4 factor - 1 = {(1+8*nuS/nu0['Ha'])**4-1:.4f}")

# Lyman alpha decay rates by integration over directions; equal-feeding intensities
om = 2*np.pi*nu0["Lya"]*1e9; g0 = idx[(0, 0, 0)]; Gam = {}
for u in shell(2):
    v = Mvec[:, g0, idx[u]]
    sph = sum(wt*2*np.pi/12*sum(abs(e @ v)**2 for e in pols(np.arccos(t), ph))
              for t, wt in zip(tg, wtg) for ph in pg)
    Gam[u] = C.e**2*om**3*a**2*sph/(8*np.pi**2*C.epsilon_0*C.hbar*C.c**3)
G2p = (2/3)**8*C.alpha**5*mu*C.c**2/C.hbar
assert abs(Gam[(0, 0, 1)]/G2p-1) < 1e-7 and abs(Gam[(1, 0, 0)]/G2p-0.5) < 1e-7
feed_pi = abs(Mvec[2, g0, idx[(1, 0, 0)]])**2/Gam[(1, 0, 0)]
feed_sig = sum(abs(Mvec[0, g0, idx[(0, 0, m)]])**2/Gam[(0, 0, m)] for m in (1, -1))
assert abs(feed_sig/feed_pi-1) < 1e-9
print(f"Lya rates: (0,0,1) {Gam[(0, 0, 1)]:.4e} 1/s, (1,0,0) {Gam[(1, 0, 0)]:.4e} 1/s")
print(f"Lya equal feeding: sigma(0)/pi(+2) = {feed_sig/feed_pi:.4f}")

# two field scales: n=2 shift equal to the 2p fine structure, and classical (saddle-point) ionization for n=3;
# the first-order pattern fails well below the second: at 1e8 V/m the pi(+-8) strengths are already off by 15-17%
fs = 0.75*C.alpha**2*radial(2, 1, 2, 1, -1)*Eu/C.h/1e9
mp.mp.dps = 30; al_ = mp.mpf(C.alpha)
dirac = lambda n, k: 1/mp.sqrt(1+(al_/(n-k+mp.sqrt(k*k-al_**2)))**2)
assert abs(float(dirac(2, 2)-dirac(2, 1))*mu*C.c**2/C.h/1e9/fs-1) < 1e-3
Fs = 1/(16*3**4)
top = minimize_scalar(lambda x: 1/x+Fs*x, bounds=(1, 200), method="bounded", options={"xatol": 1e-9})
assert abs(top.fun-0.5/9) < 1e-10
print(f"2p fine structure = {fs:.2f} GHz; equals n=2 shift 3eaF/h at F = {fs/(2*nuS)*F:.2e} V/m")
print(f"saddle-point field for n=3: {Fs*F0:.2e} V/m")
print("ALL CHECKS PASSED")
```

It prints:

```
mu = 9.104425e-31 kg, a = 5.294654e-11 m
hbar^2/(mu a^2) = 4.357372e-18 J, F0 = 5.13661e+11 V/m
F = 1.0e+07 V/m, F/F0 = 1.94681e-05, (3/2)eaF/h = 192.036 GHz
Lya: nu0 = 2.466038e+06 GHz, lambda0 = 121.5684 nm, s = 3/4 /a
Lya: J_j/a^(j+1) = 4/3, 16/9, 128/27, 512/27
Lya: U = {2: 14}/{3: 10} = 0.2774645 a^2
 Lya m 0->0, p 0->0: I_0 = 4/3 a^(1), I_2 = 128/27 a^(3)
 Lya m 0->0, p 1->0: I_0 = 4/9 a^(1), I_2 = -128/27 a^(3)
 Lya m 1->0, p 0->0: I_1/2 = 8*sqrt(2)/9 a^(3/2), I_3/2 = 64*sqrt(2)/27 a^(5/2)
 Lya pi (1, 0, 0)->(0, 0, 0) N=2: -0.52675 a = -1 sqrtU, sq 1 U, x1
 Lya sigma (0, 0, 1)->(0, 0, 0) N=0: +0.52675 a = 1 sqrtU, sq 1 U, x2
Ha: nu0 = 4.566738e+05 GHz, lambda0 = 656.4696 nm, s = 5/12 /a
Ha: J_j/a^(j+1) = 12/5, 144/25, 3456/125, 124416/625, 5971968/3125, 71663616/3125
Ha: U = {2: 14, 3: 6}/{5: 14} = 0.0019569 a^2
 Ha m 0->0, p 0->0: I_0 = 12/5 a^(1), I_2 = 3456/125 a^(3)
 Ha m 0->0, p 0->1: I_0 = -12/25 a^(1), I_2 = -44928/625 a^(3)
 Ha m 0->0, p 1->0: I_0 = 12/25 a^(1), I_2 = -24192/625 a^(3)
 Ha m 0->0, p 1->1: I_0 = 276/125 a^(1), I_2 = 563328/3125 a^(3)
 Ha m 0->0, p 2->0: I_0 = 12/125 a^(1), I_2 = 3456/3125 a^(3)
 Ha m 0->0, p 2->1: I_0 = 564/625 a^(1), I_2 = -307584/3125 a^(3)
 Ha m 0->1, p 0->0: I_1/2 = 72*sqrt(2)/25 a^(3/2), I_3/2 = 1728*sqrt(2)/125 a^(5/2)
 Ha m 0->1, p 1->0: I_1/2 = -216*sqrt(2)/125 a^(3/2), I_3/2 = -12096*sqrt(2)/625 a^(5/2)
 Ha m 0->1, p 2->0: I_1/2 = -504*sqrt(2)/625 a^(3/2), I_3/2 = 1728*sqrt(2)/3125 a^(5/2)
 Ha m 1->0, p 0->0: I_1/2 = 48*sqrt(3)/25 a^(3/2), I_3/2 = 1152*sqrt(3)/125 a^(5/2)
 Ha m 1->0, p 0->1: I_1/2 = -336*sqrt(3)/125 a^(3/2), I_3/2 = -14976*sqrt(3)/625 a^(5/2)
 Ha m 1->0, p 1->0: I_1/2 = 48*sqrt(6)/125 a^(3/2), I_3/2 = -1152*sqrt(6)/625 a^(5/2)
 Ha m 1->0, p 1->1: I_1/2 = 816*sqrt(6)/625 a^(3/2), I_3/2 = 56448*sqrt(6)/3125 a^(5/2)
 Ha m 1->1, p 0->0: I_0 = 24*sqrt(6)/25 a^(1), I_2 = 20736*sqrt(6)/625 a^(3)
 Ha m 1->1, p 1->0: I_0 = 48*sqrt(3)/125 a^(1), I_2 = -124416*sqrt(3)/3125 a^(3)
 Ha m 2->1, p 0->0: I_1/2 = 576/125 a^(3/2), I_3/2 = 20736/625 a^(5/2)
 Ha pi (1, 1, 0)->(0, 1, 0) N=2: -1.19439 a = -27 sqrtU, sq 729 U, x1
 Ha sigma (1, 1, 0)->(0, 0, 1) N=0: +0.92897 a = 21 sqrtU, sq 441 U, x2
 Ha pi (2, 0, 0)->(0, 1, 0) N=8: +0.04424 a = 1 sqrtU, sq 1 U, x1
 Ha pi (2, 0, 0)->(1, 0, 0) N=4: -1.81371 a = -41 sqrtU, sq 1681 U, x1
 Ha sigma (2, 0, 0)->(0, 0, 1) N=6: -0.13271 a = -3 sqrtU, sq 9 U, x2
 Ha sigma (1, 0, 1)->(0, 1, 0) N=5: -0.12512 a = -2*sqrt(2) sqrtU, sq 8 U, x2
 Ha sigma (1, 0, 1)->(1, 0, 0) N=1: +1.37633 a = 22*sqrt(2) sqrtU, sq 968 U, x2
 Ha pi (1, 0, 1)->(0, 0, 1) N=3: -1.50145 a = -24*sqrt(2) sqrtU, sq 1152 U, x2
 Ha sigma (0, 0, 2)->(0, 0, 1) N=0: +2.12337 a = 48 sqrtU, sq 2304 U, x2
Lya pi N=+-2: S=1 U, +-384.1 GHz, -+0.0189 nm | full: +383.9 GHz S=1 ; -384.3 GHz S=0.9997
Lya sigma N=+-0: S=2 U, +-0.0 GHz, -+0.0000 nm | full: -0.2 GHz S=2
Lya R2(l=1->0)=1.6648 a^2; sum = 0.55493 a^2 = 2.000 U
Ha pi N=+-2: S=729 U, +-384.1 GHz, -+0.5521 nm | full: +382.1 GHz S=728 ; -386.0 GHz S=730
Ha pi N=+-3: S=2304 U, +-576.1 GHz, -+0.8282 nm | full: +574.3 GHz S=2304 ; -577.9 GHz S=2304
Ha pi N=+-4: S=1681 U, +-768.1 GHz, -+1.1042 nm | full: +766.3 GHz S=1682 ; -770.0 GHz S=1680
Ha pi N=+-8: S=1 U, +-1536.3 GHz, -+2.2084 nm | full: +1534.5 GHz S=1.016 ; -1538.1 GHz S=0.9837
Ha sigma N=+-0: S=5490 U, +-0.0 GHz, -+0.0000 nm | full: -2.0 GHz S=882 ; -1.5 GHz S=4608
Ha sigma N=+-1: S=1936 U, +-192.0 GHz, -+0.2761 nm | full: +190.2 GHz S=1939 ; -193.8 GHz S=1933
Ha sigma N=+-5: S=16 U, +-960.2 GHz, -+1.3803 nm | full: +958.4 GHz S=16.1 ; -962.0 GHz S=15.9
Ha sigma N=+-6: S=18 U, +-1152.2 GHz, -+1.6563 nm | full: +1150.4 GHz S=18.12 ; -1154.0 GHz S=17.88
Ha R2(l=0->1)=0.8806, R2(l=1->0)=9.3931, R2(l=2->1)=22.5434 a^2; sum = 18.45351 a^2 = 9430.000 U
Ha N=8: dnu/nu0 = 0.00336, omega^4 factor - 1 = 0.0135
Lya rates: (0,0,1) 6.2649e+08 1/s, (1,0,0) 3.1325e+08 1/s
Lya equal feeding: sigma(0)/pi(+2) = 1.0000
2p fine structure = 10.94 GHz; equals n=2 shift 3eaF/h at F = 2.85e+05 V/m
saddle-point field for n=3: 3.96e+08 V/m
ALL CHECKS PASSED
```
